**Thermally averaged passage barrier of a breathing ring**

A ring with energy $kq^2/2$ and passage barrier $E_0-fq$ has the effective barrier $E_0-f^2/(2k)$, where $q$ is the change of ring radius, $k$ the stiffness, $f$ the slope and $E_0$ the barrier at rest. The program asserts this by direct quadrature at four temperatures from 300 to 1473 K, both for the free-energy barrier and for the Arrhenius slope. It also asserts that the mean barrier is unchanged and that passages centre on $q=f/k$. A two-dimensional flux calculation must reproduce the lowering within 0.002 eV, and none of 2000 classical trajectories started outward at the ring may recross it before the next cage centre. Further assertions cover a barrier clipped at zero, a convex barrier, frozen radius disorder and a quantum ring treated by matrix diagonalization. For the model parameters the output shows a lowering of 0.100 eV, from 1.300 to 1.200 eV, and a rate 2.49 times that of a rigid ring at 1273 K. It also sizes neglected effects: at that temperature an assumed frozen spread of 0.005 nm shifts the free-energy barrier by 0.046 eV, down for rings purely in parallel and up for rings purely in series. Because this shift varies as $1/T$, the Arrhenius slope shifts by twice as much.

## Numerical check

```python
# Result under test: a ring with energy k q^2/2 and passage barrier E0 - f q has
# the thermally averaged passage factor exp(-(E0 - f^2/(2k))/(kB T)) at every T.
# q: change of ring radius (nm); k: stiffness (eV/nm^2); f: slope (eV/nm);
# E0: barrier of the resting ring (eV); kT: thermal energy (eV).
# Masses are held in eV ps^2/nm^2 and times in ps.
import numpy as np
from scipy import constants as const
from scipy.special import erfc, logsumexp

E0, f, k = 1.3, 20.0, 2000.0
T_main = 1273.0
temperatures = [300.0, 1073.0, 1273.0, 1473.0]
cage_spacing = 0.5
asymmetry = 10.0          # ring anharmonicity, 1/nm
frozen_spread = 0.005     # static spread of ring radii, nm
kB = const.k / const.e
hbar = const.hbar / const.e * 1e12
amu = const.atomic_mass * 1e6 / const.e
ring_mass, molecule_mass = 6 * 16.0 * amu, 32.0 * amu
kT_main = kB * T_main
shift = f**2 / (2 * k)

q = np.linspace(-0.15, 0.15, 60001)
ring_energy = k * q**2 / 2
linear_barrier = E0 - f * q


def log_passage(barrier, kT, energy=ring_energy):
    """Logarithm of the mean Boltzmann factor, by direct summation on the grid."""
    return logsumexp(-(energy + barrier) / kT) - logsumexp(-energy / kT)


def lowering(barrier, kT, energy=ring_energy):
    return E0 + kT * log_passage(barrier, kT, energy)


def arrhenius_barrier(barrier, kT, energy=ring_energy):
    beta, h = 1 / kT, 1e-3 / kT
    return -(log_passage(barrier, 1 / (beta + h), energy)
             - log_passage(barrier, 1 / (beta - h), energy)) / (2 * h)


# Main result: free-energy barrier and Arrhenius slope, at several temperatures
for T in temperatures:
    assert abs(lowering(linear_barrier, kB * T) - shift) < 1e-8
    assert abs(arrhenius_barrier(linear_barrier, kB * T) - (E0 - shift)) < 1e-6

# The mean barrier is not lowered; the passages come from widened rings
rest_weight = np.exp(-ring_energy / kT_main)
rest_weight /= rest_weight.sum()
mean_barrier = np.sum(rest_weight * linear_barrier)
pass_weight = rest_weight * np.exp(-linear_barrier / kT_main)
pass_weight /= pass_weight.sum()
q_pass = np.sum(pass_weight * q)
width_pass = np.sqrt(np.sum(pass_weight * (q - q_pass)**2))
barrier_pass = np.sum(pass_weight * linear_barrier)
sigma = np.sqrt(kT_main / k)
assert abs(mean_barrier - E0) < 1e-9
assert abs(q_pass - f / k) < 1e-8 and abs(width_pass - sigma) < 1e-8
assert abs(barrier_pass - (E0 - f**2 / k)) < 1e-7


# Transition-state flux on the full surface of molecule position x and ring q
def hop_rate(slope, kT):
    x = np.arange(400) * cage_spacing / 400
    r = np.linspace(-0.12, 0.12, 1501)
    profile = np.cos(np.pi * x / cage_spacing)**2
    V = (E0 - slope * r[None, :]) * profile[:, None] + k * r[None, :]**2 / 2
    dx = x[1] - x[0]
    ratio = np.exp(logsumexp(-V[0] / kT) - logsumexp(-V / kT)) / dx
    return np.sqrt(kT / (2 * np.pi * molecule_mass)) * ratio


flux_shift = {}
for T in (300.0, T_main):
    flux_shift[T] = kB * T * np.log(hop_rate(f, kB * T) / hop_rate(0.0, kB * T))
    assert abs(flux_shift[T] - shift) < 0.002
well_error_cold = shift - flux_shift[300.0]
well_error_hot = shift - flux_shift[T_main]
well_power = np.log(well_error_hot / well_error_cold) / np.log(T_main / 300.0)
assert abs(well_power - 2) < 0.4   # anharmonic well changes the power slightly

# Classical trajectories started outward at the ring must not recross it
rng = np.random.default_rng(4)
count, dt = 2000, 0.002
xt = np.zeros(count)
vx = np.sqrt(kT_main / molecule_mass) * np.sqrt(-2 * np.log(1 - rng.random(count)))
qt = f / k + sigma * rng.standard_normal(count)
vq = np.sqrt(kT_main / ring_mass) * rng.standard_normal(count)


def accelerations(xx, qq):
    ax = (E0 - f * qq) * np.pi / cage_spacing * np.sin(2 * np.pi * xx / cage_spacing)
    aq = -k * qq + f * np.cos(np.pi * xx / cage_spacing)**2
    return ax / molecule_mass, aq / ring_mass


arrived = np.zeros(count, bool)
recrossed = np.zeros(count, bool)
ax, aq = accelerations(xt, qt)
for _ in range(2500):
    vx += ax * dt / 2
    vq += aq * dt / 2
    xt += vx * dt
    qt += vq * dt
    ax, aq = accelerations(xt, qt)
    vx += ax * dt / 2
    vq += aq * dt / 2
    recrossed |= (~arrived) & (xt < 0)
    arrived |= xt >= cage_spacing / 2
assert arrived.all() and not recrossed.any()


# Barrier that stops at zero: error-function formula against direct summation
def clipped_passage(slope, kT):
    s, q_zero = np.sqrt(kT / k), E0 / slope
    part_linear = 0.5 * np.exp(-(E0 - slope**2 / (2 * k)) / kT) \
        * erfc(-(q_zero - slope / k) / (np.sqrt(2) * s))
    return part_linear + 0.5 * erfc(q_zero / (np.sqrt(2) * s))


f_steep = 60.0
steep_barrier = np.maximum(E0 - f_steep * q, 0)
for slope in (f, f_steep):
    direct = np.exp(log_passage(np.maximum(E0 - slope * q, 0), kT_main))
    assert abs(direct / clipped_passage(slope, kT_main) - 1) < 1e-5
kT_cold = kB * 50.0
steep_limit = k * E0**2 / (2 * f_steep**2)
steep_slope = arrhenius_barrier(steep_barrier, kT_cold)
# the prefactor grows as sqrt(T), which adds kT/2 to the slope
assert abs(steep_slope - steep_limit - kT_cold / 2) < 0.1 * kT_cold
assert abs(steep_slope - (E0 - f_steep**2 / (2 * k))) > 0.03
beyond_zero = 0.5 * erfc((E0 / f - f / k) / (np.sqrt(2) * sigma))

# Convex barrier: quadratic formula, and an exponential barrier of equal slope
g = f**2 / E0
quadratic_barrier = linear_barrier + g * q**2 / 2
shift_curved = f**2 / (2 * (k + g))
prefactor_curved = np.sqrt(k / (k + g))
for T in temperatures:
    expected = shift_curved + kB * T * np.log(prefactor_curved)
    assert abs(lowering(quadratic_barrier, kB * T) - expected) < 1e-8
    slope_T = arrhenius_barrier(quadratic_barrier, kB * T)
    assert abs(slope_T - (E0 - shift_curved)) < 1e-6
exponential_barrier = E0 * np.exp(-f * q / E0)
lowering_exponential = lowering(exponential_barrier, kT_main)

# Anharmonic ring that is softer outward than inward
soft_ring = ring_energy * (1 - asymmetry * q + 7 / 12 * (asymmetry * q)**2)
lowering_soft = {T: lowering(linear_barrier, kB * T, soft_ring) for T in temperatures}

# Frozen radius spread: mean rate (parallel) and mean resistance (series)
frozen_shift = (f * frozen_spread)**2 / (2 * kT_main)
log_weight = -q**2 / (2 * frozen_spread**2)
log_weight -= logsumexp(log_weight)
parallel = -kT_main * logsumexp(log_weight - linear_barrier / kT_main)
series = kT_main * logsumexp(log_weight + linear_barrier / kT_main)
assert abs(parallel - (E0 - frozen_shift)) < 1e-8
assert abs(series - (E0 + frozen_shift)) < 1e-8

# Quantum ring: diagonalization in the oscillator basis
omega = np.sqrt(k / ring_mass)
quantum = hbar * omega
levels = quantum * (np.arange(160) + 0.5)
off = np.sqrt(quantum / (2 * k)) * np.sqrt(np.arange(1, 160))
q_matrix = np.diag(off, 1) + np.diag(off, -1)
displaced_levels = np.linalg.eigvalsh(np.diag(levels) - f * q_matrix)
q_values, q_vectors = np.linalg.eigh(q_matrix)
snapshot = {}
partition_shift = {}
for T in (300.0, T_main):
    kT = kB * T
    partition_shift[T] = kT * (logsumexp(-displaced_levels / kT) - logsumexp(-levels / kT))
    assert abs(partition_shift[T] - shift) < 1e-6
    population = np.exp(-(levels - levels[0]) / kT)
    population /= population.sum()
    density = (q_vectors**2).T @ population
    snapshot[T] = kT * np.log(np.sum(density * np.exp(f * q_values / kT)))
    y = quantum / (2 * kT)
    assert abs(snapshot[T] - shift * y / np.tanh(y)) < 1e-6

# Tunnelling of the molecule, lowest-order estimate at the relaxed saddle
omega_top = np.sqrt((E0 - f**2 / k) * 2 * np.pi**2 / cage_spacing**2 / molecule_mass)
tunnelling = 1 + (hbar * omega_top / kT_main)**2 / 24

print(f"resting-ring barrier E0: {E0:.3f} eV")
print(f"slope f: {f:.1f} eV/nm")
print(f"stiffness k: {k:.0f} eV/nm^2")
print(f"cage spacing: {cage_spacing:.2f} nm")
print(f"ring mass: {ring_mass / amu:.0f} u; molecule mass: {molecule_mass / amu:.0f} u")
print(f"main temperature: {T_main:.0f} K, kT = {kT_main:.5f} eV")
print(f"barrier lowering f^2/(2k): {shift:.4f} eV")
print(f"same in kJ/mol: {shift * const.e * const.N_A / 1000:.3f} kJ/mol")
print(f"effective barrier: {E0 - shift:.4f} eV")
for T in temperatures:
    print(f"T = {T:.0f} K: lowering by quadrature {lowering(linear_barrier, kB*T):.6f} eV, "
          f"rate factor {np.exp(shift/(kB*T)):.3f}")
print(f"mean barrier, main T: {mean_barrier:.4f} eV")
print(f"thermal width of q: {sigma:.5f} nm")
print(f"mean q of passages: {q_pass:.5f} nm; width {width_pass:.5f} nm")
print(f"mean barrier met in passages: {barrier_pass:.4f} eV")
print(f"flux lowering, 300 K: {flux_shift[300.0]:.6f} eV")
print(f"flux lowering, main T: {flux_shift[T_main]:.6f} eV")
print(f"power of T in the well correction: {well_power:.2f}")
print(f"hop rate through one ring, main T: {hop_rate(f, kT_main)*1e12:.3e} 1/s")
print(f"ring frequency: {omega/(2*np.pi)*1e12:.3e} 1/s")
print(f"trajectories: {count}, recrossings: {recrossed.sum()}")
print(f"radius change at zero barrier: {E0/f:.4f} nm")
print(f"share of linear-law passages beyond it: {beyond_zero:.1e}")
print(f"steep case slope: {f_steep:.0f} eV/nm, f^2/k = {f_steep**2/k:.3f} eV")
print(f"steep case, linear-law barrier: {E0-f_steep**2/(2*k):.4f} eV")
print(f"steep case, low-T limit k E0^2/(2 f^2): {steep_limit:.4f} eV")
print(f"steep case, Arrhenius slope at 50 K: {steep_slope:.4f} eV")
print(f"barrier curvature g: {g:.1f} eV/nm^2")
print(f"curved barrier, Arrhenius lowering: {shift_curved:.4f} eV")
print(f"curved barrier, prefactor factor: {prefactor_curved:.4f}")
print(f"curved barrier, free-energy lowering, main T: "
      f"{lowering(quadratic_barrier, kT_main):.4f} eV")
print(f"exponential barrier, free-energy lowering, main T: {lowering_exponential:.4f} eV")
print(f"exponential barrier, Arrhenius lowering, main T: "
      f"{E0-arrhenius_barrier(exponential_barrier, kT_main):.4f} eV")
print(f"ring asymmetry: {asymmetry:.0f} 1/nm")
for T in temperatures:
    print(f"asymmetric ring, lowering at {T:.0f} K: {lowering_soft[T]:.4f} eV")
print(f"frozen radius spread: {frozen_spread:.4f} nm")
print(f"frozen-spread shift, main T: -/+ {frozen_shift:.4f} eV (parallel/series)")
print(f"ring quantum: {quantum:.5f} eV")
for T in (300.0, T_main):
    print(f"quantum ring, {T:.0f} K: partition {partition_shift[T]:.5f} eV, "
          f"snapshot {snapshot[T]:.5f} eV")
print(f"molecule tunnelling factor, main T: {tunnelling:.5f}")
print("no test failed")
```

Running it gives:

```
resting-ring barrier E0: 1.300 eV
slope f: 20.0 eV/nm
stiffness k: 2000 eV/nm^2
cage spacing: 0.50 nm
ring mass: 96 u; molecule mass: 32 u
main temperature: 1273 K, kT = 0.10970 eV
barrier lowering f^2/(2k): 0.1000 eV
same in kJ/mol: 9.649 kJ/mol
effective barrier: 1.2000 eV
T = 300 K: lowering by quadrature 0.100000 eV, rate factor 47.855
T = 1073 K: lowering by quadrature 0.100000 eV, rate factor 2.949
T = 1273 K: lowering by quadrature 0.100000 eV, rate factor 2.488
T = 1473 K: lowering by quadrature 0.100000 eV, rate factor 2.199
mean barrier, main T: 1.3000 eV
thermal width of q: 0.00741 nm
mean q of passages: 0.01000 nm; width 0.00741 nm
mean barrier met in passages: 1.1000 eV
flux lowering, 300 K: 0.099970 eV
flux lowering, main T: 0.099384 eV
power of T in the well correction: 2.08
hop rate through one ring, main T: 4.828e+07 1/s
ring frequency: 7.136e+12 1/s
trajectories: 2000, recrossings: 0
radius change at zero barrier: 0.0650 nm
share of linear-law passages beyond it: 5.6e-14
steep case slope: 60 eV/nm, f^2/k = 1.800 eV
steep case, linear-law barrier: 0.4000 eV
steep case, low-T limit k E0^2/(2 f^2): 0.4694 eV
steep case, Arrhenius slope at 50 K: 0.4715 eV
barrier curvature g: 307.7 eV/nm^2
curved barrier, Arrhenius lowering: 0.0867 eV
curved barrier, prefactor factor: 0.9309
curved barrier, free-energy lowering, main T: 0.0788 eV
exponential barrier, free-energy lowering, main T: 0.0802 eV
exponential barrier, Arrhenius lowering, main T: 0.0872 eV
ring asymmetry: 10 1/nm
asymmetric ring, lowering at 300 K: 0.1168 eV
asymmetric ring, lowering at 1073 K: 0.1291 eV
asymmetric ring, lowering at 1273 K: 0.1323 eV
asymmetric ring, lowering at 1473 K: 0.1354 eV
frozen radius spread: 0.0050 nm
frozen-spread shift, main T: -/+ 0.0456 eV (parallel/series)
ring quantum: 0.02951 eV
quantum ring, 300 K: partition 0.10000 eV, snapshot 0.11063 eV
quantum ring, 1273 K: partition 0.10000 eV, snapshot 0.10060 eV
molecule tunnelling factor, main T: 1.00039
no test failed
```
